# Why doping lowers the apparent activation energy of silicon regrowth: test program

```python
"""Apparent activation energy of solid-phase epitaxial regrowth in n-type Si.

Result under test: with R = v_doped/v_intrinsic and beta = 1/kT,
    E_doped - E_intrinsic = -d ln R/d beta = k T^2 d ln R/dT.
Model: v = v_n (1 + r), v_n = A exp(-beta E0), r = [D-]/[D0].
For N donors, x = n/n_i and c = r of intrinsic material:
    shift = -[(f - f_i) c' + f h tanh(ln x)],
f = cx/(1+cx), f_i = c/(1+c), h = -d ln n_i/d beta, c' = d ln c/d beta.
D is the depth of the charged defect level below the conduction edge.
Energies are in eV, temperatures in K, densities in cm^-3, speeds in nm/s.
Band densities are evaluated in atomic units and then converted.
"""
import numpy as np
import mpmath as mp
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc

K = pc["Boltzmann constant in eV/K"][0]
HARTREE = pc["Hartree energy in eV"][0]
BOHR_CM = pc["Bohr radius"][0] * 100.0

# Rough round model parameters
E0, PREF = 2.70, 5.0e15
DEPTH, SPIN_RATIO = 0.10, 0.5
GAP0, GAP_SLOPE = 1.26, 3.8e-4
MASS_C, MASS_V = 1.1, 1.0
DONORS = 5.0e19
T_COLD, T_MID, T_HOT = 773.0, 823.0, 873.0
LAYER = 100.0
NONPARABOLIC, DONOR_DEPTH, BENDING = 0.5, 0.045, 0.05

nodes, weights = np.polynomial.legendre.leggauss(120)
ROOT_E = 4.0 * (nodes + 1.0)      # square root of energy/kT, from 0 to 8
W_ROOT = 4.0 * weights


def gap(temp):
    return GAP0 - GAP_SLOPE * temp


def band_density(eta, temp, mass, fermi=False, alpha=0.0):
    """Carrier density by quadrature over the density of states."""
    e = ROOT_E**2
    a = alpha * K * temp
    occ = 1.0 / (np.exp(e - eta) + 1.0) if fermi else np.exp(eta - e)
    dos = 2.0 * e * np.sqrt(1.0 + a * e) * (1.0 + 2.0 * a * e)
    scale = np.sqrt(2.0) / np.pi**2 * (mass * K * temp / HARTREE)**1.5
    return scale * np.sum(W_ROOT * dos * occ) / BOHR_CM**3


def defect_ratio(temp, donors, depth=DEPTH, fermi=False, alpha=0.0,
                 donor_depth=None, follow_gap=False, bending=0.0):
    """Return r and eta = (E_F - E_c)/kT from a numerical neutrality root."""
    kt = K * temp

    def imbalance(eta):
        n = band_density(eta, temp, MASS_C, fermi, alpha)
        p = band_density(-eta - gap(temp) / kt, temp, MASS_V, fermi)
        ionized = donors
        if donor_depth is not None:
            ionized = donors / (1.0 + 2.0 * np.exp(eta + donor_depth / kt))
        return np.log(n) - np.log(p + ionized)

    eta = brentq(imbalance, -14.0, 8.0, xtol=1e-13, rtol=1e-14)
    level = depth * gap(temp) / gap(T_MID) if follow_gap else depth
    if donors > 0.0:
        level = level - bending
    return SPIN_RATIO * np.exp(eta + level / kt), eta


def ln_speed(temp, donors, **options):
    r = defect_ratio(temp, donors, **options)[0]
    return np.log(PREF) - E0 / (K * temp) + np.log1p(r)


def local_energy(temp, donors, **options):
    """Arrhenius slope by central difference in beta."""
    beta, step = 1.0 / (K * temp), 0.01
    up = ln_speed(1.0 / (K * (beta + step)), donors, **options)
    down = ln_speed(1.0 / (K * (beta - step)), donors, **options)
    return -(up - down) / (2.0 * step)


def enhancement(temp, donors=DONORS, **options):
    return np.exp(ln_speed(temp, donors, **options)
                  - ln_speed(temp, 0.0, **options))


def numeric_shift(temp, donors=DONORS, **options):
    return (local_energy(temp, donors, **options)
            - local_energy(temp, 0.0, **options))


def closed_form(temp, donors=DONORS, depth=DEPTH):
    """Derived Boltzmann formulas, with no quadrature and no root search."""
    kt = K * temp
    n_c = 2.0 * (MASS_C * kt / HARTREE / (2 * np.pi))**1.5 / BOHR_CM**3
    n_v = 2.0 * (MASS_V * kt / HARTREE / (2 * np.pi))**1.5 / BOHR_CM**3
    n_i = np.sqrt(n_c * n_v) * np.exp(-gap(temp) / (2.0 * kt))
    ln_x = np.arcsinh(donors / (2.0 * n_i))
    c = SPIN_RATIO * n_i / n_c * np.exp(depth / kt)
    cx = c * np.exp(ln_x)
    f, f_i = cx / (1.0 + cx), c / (1.0 + c)
    h = GAP0 / 2.0 + 1.5 * kt
    c_prime = depth + 1.5 * kt - h
    shift = -((f - f_i) * c_prime + f * h * np.tanh(ln_x))
    return dict(shift=shift, f=f, f_i=f_i, n_c=n_c, n_i=n_i, h=h,
                c_prime=c_prime, ratio=(1.0 + cx) / (1.0 + c), r=cx)


kt = K * T_MID
beta_mid = 1.0 / kt
main = closed_form(T_MID)
e_doped = local_energy(T_MID, DONORS)
e_intrinsic = local_energy(T_MID, 0.0)
shift = e_doped - e_intrinsic

# Identity: slope difference against the temperature derivative of ln R
dT = 0.5
dlnR_dT = (np.log(enhancement(T_MID + dT))
           - np.log(enhancement(T_MID - dT))) / (2.0 * dT)
assert abs(shift - K * T_MID**2 * dlnR_dT) < 1e-5
assert dlnR_dT < 0.0 and shift < 0.0

# Closed formula, including near-intrinsic, deep and resonant levels
for donors, depth in [(DONORS, DEPTH), (2e17, 0.5), (1e18, 0.3),
                      (DONORS, -0.25)]:
    ref = closed_form(T_MID, donors, depth)
    assert abs(numeric_shift(T_MID, donors, depth=depth)
               - ref["shift"]) < 2e-5
    assert abs(enhancement(T_MID, donors, depth=depth)
               / ref["ratio"] - 1.0) < 1e-8

# Charged-to-neutral ratio from the Fock space of one orbital
lower, one, parity = np.array([[0., 1.], [0., 0.]]), np.eye(2), np.diag([1., -1.])
ann_up, ann_down = np.kron(lower, one), np.kron(parity, lower)
n_up, n_down = ann_up.T @ ann_up, ann_down.T @ ann_down
orbital, repulsion, fermi_level = -0.35, 0.25, -0.06
hamiltonian = orbital * (n_up + n_down) + repulsion * n_up @ n_down
energies, vectors = np.linalg.eigh(hamiltonian - fermi_level * (n_up + n_down))
boltz = np.exp(-energies / kt)
count = np.einsum("ij,ik,kj->j", vectors, n_up + n_down, vectors)
fock_ratio = boltz[np.isclose(count, 2)].sum() / boltz[np.isclose(count, 1)].sum()
charged_level = orbital + repulsion
assert abs(fock_ratio / (SPIN_RATIO * np.exp((fermi_level - charged_level) / kt))
           - 1.0) < 1e-10

# Capture energy: mean band kinetic energy plus level depth
e_grid = ROOT_E**2
band_weight = W_ROOT * 2.0 * e_grid * np.exp(-e_grid)
mean_kinetic = kt * np.sum(band_weight * e_grid) / np.sum(band_weight)
assert abs(mean_kinetic - 1.5 * kt) < 1e-10
capture = DEPTH + mean_kinetic
f = main["f"]
assert abs(e_doped - ((1.0 - f) * E0 + f * (E0 - capture))) < 2e-5

# Least-squares energy over a window equals a positive weighted mean
b_lo, b_hi = 1.0 / (K * T_HOT), 1.0 / (K * T_COLD)
betas = np.linspace(b_lo, b_hi, 201)
ln_d = np.array([ln_speed(1.0 / (K * b), DONORS) for b in betas])
ln_i = np.array([ln_speed(1.0 / (K * b), 0.0) for b in betas])
line_d, line_i = np.polyfit(betas, ln_d, 1), np.polyfit(betas, ln_i, 1)
fit_d, fit_i = -line_d[0], -line_i[0]
gx, gw = np.polynomial.legendre.leggauss(12)
b_q = 0.5 * (b_hi + b_lo) + 0.5 * (b_hi - b_lo) * gx
w_q = (0.5 * (b_hi - b_lo) * gw * 6.0 * (b_q - b_lo) * (b_hi - b_q)
       / (b_hi - b_lo)**3)
mean_shift = sum(w * closed_form(1.0 / (K * b))["shift"]
                 for b, w in zip(b_q, w_q))
assert abs((fit_d - fit_i) - mean_shift) < 1e-5
assert np.all(np.diff(ln_d - ln_i) > 0.0) and fit_d < fit_i
bow = 100.0 * np.max(np.abs(np.expm1(ln_d - np.polyval(line_d, betas))))

# Apparent prefactor from the intercepts of short Arrhenius chords
short = beta_mid + np.array([-0.01, 0.01])
cut = [np.polyfit(short, [ln_speed(1.0 / (K * b), n) for b in short], 1)[1]
       for n in (DONORS, 0.0)]
ln_prefactor_ratio = cut[0] - cut[1]
assert abs(ln_prefactor_ratio
           - (np.log(main["ratio"]) + beta_mid * main["shift"])) < 1e-3

# Ratio falls while the excess speed grows
temps = (T_COLD, T_MID, T_HOT)
v_d = [np.exp(ln_speed(t, DONORS)) for t in temps]
v_i = [np.exp(ln_speed(t, 0.0)) for t in temps]
ratios = [a / b for a, b in zip(v_d, v_i)]
excess = [a - b for a, b in zip(v_d, v_i)]
assert ratios[0] > ratios[1] > ratios[2]
assert excess[0] < excess[1] < excess[2]

# Levels above the conduction edge: doped energy equal to E0, then a reversed shift
assert abs(local_energy(T_MID, DONORS, depth=-1.5 * kt) - E0) < 2e-5
reverse = numeric_shift(T_MID, depth=-0.25)
assert reverse > 0.0
assert enhancement(T_HOT, depth=-0.25) > enhancement(T_COLD, depth=-0.25)

# Degenerate capture energy from polylogarithms
r_fd, eta_fd = defect_ratio(T_MID, DONORS, fermi=True)
z = -mp.exp(eta_fd)
fermi_quotient = float(mp.re(mp.polylog(1.5, z) / mp.polylog(0.5, z)))
capture_fd = DEPTH + 1.5 * kt * fermi_quotient
assert abs(local_energy(T_MID, DONORS, fermi=True)
           - (E0 - r_fd / (1.0 + r_fd) * capture_fd)) < 2e-5

# Neglected effects, one at a time
variants = [("Fermi-Dirac carriers", dict(fermi=True)),
            ("nonparabolic band", dict(alpha=NONPARABOLIC)),
            ("level follows gap", dict(follow_gap=True)),
            ("freeze-out, one spin doublet per donor", dict(donor_depth=DONOR_DEPTH)),
            ("constant band bending, doped sample only", dict(bending=BENDING))]
sizes = [(name, enhancement(T_MID, **opt), numeric_shift(T_MID, **opt))
         for name, opt in variants]
assert all(s < 0.0 for _, _, s in sizes)

# Doped sample 1 K hotter than recorded at the hot end only
thermometer = (ln_speed(T_HOT + 1.0, DONORS)
               - ln_speed(T_HOT, DONORS)) / (b_hi - b_lo)

print(f"barrier E0 = {E0:.2f} eV; prefactor = {PREF:.1e} nm/s")
print(f"level depth D = {DEPTH:.2f} eV; spin ratio = {SPIN_RATIO:.1f}")
print(f"gap = {GAP0:.2f} eV - {GAP_SLOPE:.1e} eV/K * T")
print(f"density-of-states masses = {MASS_C:.1f}, {MASS_V:.1f} m_e")
print(f"donor density = {DONORS:.1e} cm^-3")
print(f"temperatures = {T_COLD:.0f}, {T_MID:.0f}, {T_HOT:.0f} K")
print(f"kT at {T_MID:.0f} K = {kt:.5f} eV")
print(f"gap at {T_MID:.0f} K = {gap(T_MID):.4f} eV")
print(f"conduction-band density N_c = {main['n_c']:.3e} cm^-3")
print(f"intrinsic density n_i = {main['n_i']:.3e} cm^-3")
print(f"charged/neutral ratio, doped = {main['r']:.4f}")
print(f"charged fraction f, doped = {f:.4f}")
print(f"charged fraction f_i, intrinsic = {main['f_i']:.5f}")
print(f"h = {main['h']:.4f} eV; c' = {main['c_prime']:.4f} eV")
for t, a, b, q, e in zip(temps, v_d, v_i, ratios, excess):
    print(f"{t:.0f} K: doped {a:.4f}, intrinsic {b:.4f} nm/s")
    print(f"{t:.0f} K: ratio R = {q:.4f}, excess = {e:.4f} nm/s")
print(f"{LAYER:.0f} nm regrowth at {T_MID:.0f} K, doped = {LAYER/v_d[1]:.0f} s")
print(f"{LAYER:.0f} nm regrowth at {T_MID:.0f} K, intrinsic = {LAYER/v_i[1]:.0f} s")
print(f"d ln R/dT at {T_MID:.0f} K = {dlnR_dT:.4e} 1/K")
print(f"mean band kinetic energy = {mean_kinetic:.4f} eV")
print(f"capture energy Q = {capture:.4f} eV")
print(f"charged-path energy E0-Q = {E0-capture:.4f} eV")
print(f"local energy, doped = {e_doped:.4f} eV")
print(f"local energy, intrinsic = {e_intrinsic:.4f} eV")
print(f"shift = {shift:.4f} eV = {1000*shift/HARTREE:.3f} millihartree")
print(f"fitted energy, doped = {fit_d:.4f} eV")
print(f"fitted energy, intrinsic = {fit_i:.4f} eV")
print(f"fitted shift = {fit_d-fit_i:.4f} eV")
print(f"largest departure from doped fit line = {bow:.3f} percent")
print(f"apparent prefactor ratio = {np.exp(ln_prefactor_ratio):.4f}")
print(f"shift for level 0.25 eV above band edge = {reverse:.5f} eV")
print(f"nonparabolicity used = {NONPARABOLIC:.1f} 1/eV")
print(f"donor depth used = {DONOR_DEPTH:.3f} eV; bending = {BENDING:.2f} eV")
for name, q, s in sizes:
    print(f"{name}: R = {q:.4f}, shift = {s:.4f} eV")
print(f"degenerate capture energy = {capture_fd:.4f} eV")
print(f"1 K mismatch at hot end changes energy by {thermometer:.4f} eV")
print("no test failed")
```

It prints:

```
barrier E0 = 2.70 eV; prefactor = 5.0e+15 nm/s
level depth D = 0.10 eV; spin ratio = 0.5
gap = 1.26 eV - 3.8e-04 eV/K * T
density-of-states masses = 1.1, 1.0 m_e
donor density = 5.0e+19 cm^-3
temperatures = 773, 823, 873 K
kT at 823 K = 0.07092 eV
gap at 823 K = 0.9473 eV
conduction-band density N_c = 1.315e+20 cm^-3
intrinsic density n_i = 1.541e+17 cm^-3
charged/neutral ratio, doped = 0.7785
charged fraction f, doped = 0.4377
charged fraction f_i, intrinsic = 0.00239
h = 0.7364 eV; c' = -0.5300 eV
773 K: doped 0.0241, intrinsic 0.0125 nm/s
773 K: ratio R = 1.9340, excess = 0.0117 nm/s
823 K: doped 0.2601, intrinsic 0.1466 nm/s
823 K: ratio R = 1.7742, excess = 0.1135 nm/s
873 K: doped 2.1450, intrinsic 1.2990 nm/s
873 K: ratio R = 1.6512, excess = 0.8459 nm/s
100 nm regrowth at 823 K, doped = 384 s
100 nm regrowth at 823 K, intrinsic = 682 s
d ln R/dT at 823 K = -1.5693e-03 1/K
mean band kinetic energy = 0.1064 eV
capture energy Q = 0.2064 eV
charged-path energy E0-Q = 2.4936 eV
local energy, doped = 2.6097 eV
local energy, intrinsic = 2.7013 eV
shift = -0.0916 eV = -3.366 millihartree
fitted energy, doped = 2.6093 eV
fitted energy, intrinsic = 2.7013 eV
fitted shift = -0.0919 eV
largest departure from doped fit line = 0.177 percent
apparent prefactor ratio = 0.4876
shift for level 0.25 eV above band edge = 0.00078 eV
nonparabolicity used = 0.5 1/eV
donor depth used = 0.045 eV; bending = 0.05 eV
Fermi-Dirac carriers: R = 1.8853, shift = -0.1051 eV
nonparabolic band: R = 1.6809, shift = -0.0886 eV
level follows gap: R = 1.7742, shift = -0.1060 eV
freeze-out, one spin doublet per donor: R = 1.4296, shift = -0.0496 eV
constant band bending, doped sample only: R = 1.3813, shift = -0.0447 eV
degenerate capture energy = 0.2205 eV
1 K mismatch at hot end changes energy by 0.0231 eV
no test failed
```
